# Exact Hydrogen Levels from a Consistent Semiclassical Expansion of the Centrifugal Term: a program that tests the result

```python
"""
Result under test: for the radial Coulomb equation
    hbar^2 u'' + (2E + 2/r - C/r^2) u = 0,   C = L^2 + hbar L,  L = hbar l,
the WKB series at fixed E and L gives nu = L + hbar (n_r + 1), where
E = -1/(2 nu^2), and every period beyond first order in hbar vanishes.

Symbols: p = -i hbar u'/u = sum_k hbar^k p_k; n_r = number of radial nodes;
period k = (1/2 pi) closed integral of p_k dr, taken counterclockwise.
A scheme is the triple (c0, c1, c2) in C = c0 + c1 hbar + c2 hbar^2.
Hartree atomic units; hbar = 1 after the expansion has been made.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import binom, eval_genlaguerre, gammaln

MAX_ORDER = 6
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def turning_points(nu, c0):
    half_width = np.sqrt(nu**4 - nu**2 * c0)
    outer = nu**2 + half_width
    return c0 * nu**2 / outer, outer


def wkb_periods(nu, scheme, region="cut", points=4000):
    """Integrate the WKB recursion, using local Taylor series for derivatives."""
    c0 = scheme[0]
    inner, outer = turning_points(nu, c0)
    if region == "cut":          # encloses both turning points, not the origin
        left, right = 0.35 * inner, outer / 0.35
        center, radius = (left + right) / 2, (right - left) / 2
    elif region == "origin":     # encloses only the origin
        center, radius = 0.0, 0.5 * inner
    else:                        # encloses the origin and all turning points
        center, radius = 0.0, 2.0 * outer
    theta = 2 * np.pi * (np.arange(points) + 0.5) / points
    z = center + radius * np.exp(1j * theta)
    dz = 1j * (z - center) * 2 * np.pi / points

    power = np.arange(MAX_ORDER + 1)[:, None]
    sign = (-1.0) ** power
    inv_r = sign / z ** (power + 1)
    inv_r2 = sign * (power + 1) / z ** (power + 2)
    q = 2 * inv_r - c0 * inv_r2
    q[0] -= 1 / nu**2
    p0 = np.zeros_like(q)
    p0[0] = 1j * np.sqrt(z - inner) * np.sqrt(z - outer) / (nu * z)
    for m in range(1, MAX_ORDER + 1):
        known = sum(p0[i] * p0[m - i] for i in range(1, m))
        p0[m] = (q[m] - known) / (2 * p0[0])

    series = [p0]
    for k in range(1, MAX_ORDER + 1):
        length = MAX_ORDER + 1 - k
        factors = np.arange(1, length + 1)[:, None]
        rhs = 1j * factors * series[k - 1][1:length + 1]
        if k <= 2:
            rhs = rhs - scheme[k] * inv_r2[:length]
        for j in range(1, k):
            for m in range(length):
                rhs[m] -= sum(series[j][i] * series[k - j][m - i]
                              for i in range(m + 1))
        pk = np.zeros_like(rhs)
        for m in range(length):
            known = sum(p0[i] * pk[m - i] for i in range(1, m + 1))
            pk[m] = (rhs[m] - 2 * known) / (2 * p0[0])
        series.append(pk)
    return np.array([np.sum(pk[0] * dz) / (2 * np.pi) for pk in series])


def radial_levels(centrifugal, count):
    """Sinc-grid diagonalization in x = ln r, with u = sqrt(r) w."""
    step = 0.1
    x = np.arange(-24.0, 5.25, step)
    r = np.exp(x)
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    second = np.where(diff == 0, np.pi**2 / 3,
                      2 * (-1.0) ** np.abs(diff) / safe**2) / step**2
    operator = second / 2 + np.diag((centrifugal + 0.25) / 2 - r)
    weight = np.diag(r**2)
    # An energy shift of +1 makes the second matrix positive definite.
    inverse = eigh(weight, operator + weight, eigvals_only=True)
    return -1 + 1 / inverse[::-1][:count]


def padded(*values):
    return np.array(list(values) + [0.0] * (MAX_ORDER + 1 - len(values)))


def clean(value, digits=7):
    return round(float(np.real(value)), digits) + 0.0


# Termination at the 2p values and at two non-quantized pairs (nu, L).
for nu, L in [(2.0, 1.0), (2.9, 1.7), (3.6, 1.7)]:
    scheme = (L**2, L, 0.0)
    assert np.allclose(wkb_periods(nu, scheme), padded(nu - L, -1),
                       rtol=0, atol=1e-8)
    assert np.allclose(wkb_periods(nu, scheme, "origin"), padded(L, 1),
                       rtol=0, atol=1e-8)
    assert np.allclose(wkb_periods(nu, scheme, "all"), padded(nu),
                       rtol=0, atol=1e-8)

# Zero angular momentum: the contour has to enclose the origin.
s_periods = wkb_periods(2.3, (0.0, 0.0, 0.0), "all")
assert np.allclose(s_periods, padded(2.3), rtol=0, atol=1e-8)

# Any shift M = L + a hbar terminates if all powers of hbar are kept.
for a in (0.3, 0.8):
    M = 1.2 + a
    shifted = (M**2, (1 - 2 * a) * M, a**2 - a)
    assert np.allclose(wkb_periods(2.9, shifted), padded(2.9 - M, a - 1),
                       rtol=0, atol=1e-8)

# Worked example: the 2p state.
n_r, l = 0, 1
L, Lam, M = float(l), np.sqrt(l * (l + 1)), l + 0.5
nu_exact = n_r + l + 1.0
schemes = {
    "L^2+hL": (L**2, L, 0.0),
    "fixed C": (Lam**2, 0.0, 0.0),
    "Langer+comp": (M**2, 0.0, -0.25),
    "Langer only": (M**2, 0.0, 0.0),
}
periods = {name: wkb_periods(nu_exact, s) for name, s in schemes.items()}
numbers = {}
for name, s in schemes.items():
    later = np.cumsum(np.r_[0.0, periods[name][1:].real])
    numbers[name] = n_r + np.sqrt(s[0]) - later
energies = {name: -0.5 / value**2 for name, value in numbers.items()}

assert np.allclose(periods["Langer+comp"], padded(nu_exact - M, -0.5),
                   rtol=0, atol=1e-8)
for name, root in (("fixed C", Lam), ("Langer only", M)):
    expected = padded(nu_exact - root, -0.5)
    for m in range(1, MAX_ORDER // 2 + 1):
        expected[2 * m] = -root * binom(0.5, m) / (4 * root**2) ** m
    assert np.allclose(periods[name], expected, rtol=0, atol=1e-8)

# Real-axis action and swept angle.
inner, outer = turning_points(nu_exact, L**2)
ecc = np.sqrt(1 - L**2 / nu_exact**2)


def radial_momentum(r):
    return np.sqrt((r - inner) * (outer - r)) / (nu_exact * r)


def true_anomaly(eta, e):
    return 2 * np.arctan(np.sqrt((1 + e) / (1 - e)) * np.tan(eta / 2))


def angle_rate(r):
    return L / (r**2 * radial_momentum(r))


middle = (inner + outer) / 2
half_angle = quad(angle_rate, inner, middle)[0] + quad(angle_rate, middle, outer)[0]
half_action = quad(radial_momentum, inner, outer)[0]
assert abs(half_angle - np.pi) < 1e-6
assert abs(half_action - np.pi * (nu_exact - L)) < 1e-6
bare = wkb_periods(nu_exact, (L**2, 0.0, 0.0))
centrifugal_part = (periods["L^2+hL"][1] - bare[1]).real
assert abs(centrifugal_part + half_angle / (2 * np.pi)) < 1e-6
eta_test = 1.3
r_test = nu_exact**2 * (1 - ecc * np.cos(eta_test))
phi_test = true_anomaly(eta_test, ecc)
action_test = nu_exact * (eta_test + ecc * np.sin(eta_test)) - L * phi_test
assert abs(quad(angle_rate, inner, r_test)[0] - phi_test) < 1e-6
assert abs(quad(radial_momentum, inner, r_test)[0] - action_test) < 1e-6

# Levels against direct diagonalization.
level_rows = []
for ang in range(3):
    direct = radial_levels(ang * (ang + 1), 3)
    if ang == 0:
        offset = 1 - np.sum(s_periods[1:]).real
    else:
        trial = wkb_periods(ang + 1.4, (ang**2, ang, 0.0))
        offset = ang - np.sum(trial[1:]).real
    for nodes in range(3):
        semiclassical = -0.5 / (nodes + offset) ** 2
        assert abs(semiclassical - direct[nodes]) < 1e-8
        level_rows.append((nodes, ang, semiclassical, direct[nodes]))

# The truncated alternating series leave errors of about 1e-6 hartree.
changed_level = radial_levels(M**2, 1)[0]
assert abs(energies["Langer only"][-1] - changed_level) < 3e-6
assert abs(energies["fixed C"][-1] - level_rows[3][3]) < 3e-6
assert abs(changed_level - level_rows[3][3]) > 5e-3


def oscillation_error(scaled_exact, phase, eta):
    """RMS difference from cos(phase), with both quadratures combined.

    A small relative amplitude error a and phase error d give the difference
    a cos(phase) - d sin(phase). Its derivative divided by the phase rate
    supplies the other quadrature, so the sum of squares is a^2 + d^2 at
    leading order, wherever the nodes lie. A large phase error d alone
    enters as about 2 |sin(d/2)|, not as d.
    """
    difference = scaled_exact - np.cos(phase)
    slope = np.gradient(difference, eta, edge_order=2)
    rate = np.gradient(phase, eta, edge_order=2)
    return np.sqrt(np.mean(difference**2 + (slope / rate) ** 2))


def wave_errors(l_big):
    """Errors with and without the -phi/2 phase, at n = 2 l."""
    n = 2 * l_big
    e = np.sqrt(1 - (l_big / n) ** 2)
    eta = np.linspace(0.8, 2.4, 4001)
    r = n**2 * (1 - e * np.cos(eta))
    phi = true_anomaly(eta, e)
    momentum = e * np.sin(eta) / (n * (1 - e * np.cos(eta)))
    amplitude = np.sqrt(2 / (np.pi * n**3 * momentum))
    rho = 2 * r / n
    log_factor = (0.5 * (gammaln(n - l_big) - gammaln(n + l_big + 1))
                  - np.log(n) + (l_big + 1) * np.log(rho) - rho / 2)
    exact = np.exp(log_factor) * eval_genlaguerre(
        n - l_big - 1, 2 * l_big + 1, rho)
    phase = n * (eta + e * np.sin(eta)) - l_big * phi - np.pi / 4
    scaled = exact / amplitude
    return (oscillation_error(scaled, phase - phi / 2, eta),
            oscillation_error(scaled, phase, eta))


wave_rows = [(size, *wave_errors(size)) for size in (32, 64, 128)]
for previous, current in zip(wave_rows[:-1], wave_rows[1:]):
    ratio = previous[1] / current[1]
    assert 1.7 < ratio < 2.3, f"wave error ratio {ratio}"
assert min(row[2] for row in wave_rows) > 0.5

print(f"2p example: n_r = {n_r}, l = {l}, L = {L:.1f} hbar")
print(f"sqrt(l(l+1)) = {Lam:.6f}, l+1/2 = {M:.1f} (hbar)")
print(f"orbit: r1 = {inner:.6f}, r2 = {outer:.6f} bohr")
print(f"orbit eccentricity = {ecc:.6f}")
print(f"half-period action = {half_action:.6f} hbar")
print(f"half-period angle = {half_angle:.6f} rad")
print(f"first-order period, amplitude part = {clean(bare[1], 6):.6f}")
print(f"first-order period, hbar*L part = {clean(centrifugal_part, 6):.6f}")
largest = max(abs(periods["L^2+hL"][2:]))
print(f"largest |period|, orders 2-6, L^2+hL = {largest:.1e}")
names = list(schemes)
print("columns: " + " | ".join(names))
print("period by order (atomic units):")
for k in range(MAX_ORDER + 1):
    print(f" {k}: " + " ".join(f"{clean(periods[s][k]):11.7f}" for s in names))
print("effective quantum number through order:")
for k in range(MAX_ORDER + 1):
    print(f" {k}: " + " ".join(f"{clean(numbers[s][k]):11.7f}" for s in names))
print("energy through order (hartree):")
for k in (1, 2, 4, 6):
    print(f" {k}: " + " ".join(f"{clean(energies[s][k]):11.7f}" for s in names))
print(f"2p energy, L^2+hL = {energies['L^2+hL'][1] * HARTREE_EV:.6f} eV")
print(f"diagonalized, C=(l+1/2)^2: {changed_level:.7f} hartree")
print("levels (hartree): n_r, l, WKB, diagonalized")
for nodes, ang, semi, direct_value in level_rows:
    print(f" {nodes} {ang} {semi:.9f} {direct_value:.9f}")
print("wave rms two-quadrature difference (dimensionless), n = 2l:")
print(" l, with -phi/2, without -phi/2")
for size, good, bad in wave_rows:
    print(f" {size} {good:.6f} {bad:.6f}")
print("all assertions hold")
```

Running it gives:

```
2p example: n_r = 0, l = 1, L = 1.0 hbar
sqrt(l(l+1)) = 1.414214, l+1/2 = 1.5 (hbar)
orbit: r1 = 0.535898, r2 = 7.464102 bohr
orbit eccentricity = 0.866025
half-period action = 3.141593 hbar
half-period angle = 3.141593 rad
first-order period, amplitude part = -0.500000
first-order period, hbar*L part = -0.500000
largest |period|, orders 2-6, L^2+hL = 3.1e-14
columns: L^2+hL | fixed C | Langer+comp | Langer only
period by order (atomic units):
 0:   1.0000000   0.5857864   0.5000000   0.5000000
 1:  -1.0000000  -0.5000000  -0.5000000  -0.5000000
 2:   0.0000000  -0.0883883   0.0000000  -0.0833333
 3:   0.0000000   0.0000000   0.0000000   0.0000000
 4:   0.0000000   0.0027621   0.0000000   0.0023148
 5:   0.0000000   0.0000000   0.0000000   0.0000000
 6:   0.0000000  -0.0001726   0.0000000  -0.0001286
effective quantum number through order:
 0:   1.0000000   1.4142136   1.5000000   1.5000000
 1:   2.0000000   1.9142136   2.0000000   2.0000000
 2:   2.0000000   2.0026019   2.0000000   2.0833333
 3:   2.0000000   2.0026019   2.0000000   2.0833333
 4:   2.0000000   1.9998398   2.0000000   2.0810185
 5:   2.0000000   1.9998398   2.0000000   2.0810185
 6:   2.0000000   2.0000124   2.0000000   2.0811471
energy through order (hartree):
 1:  -0.1250000  -0.1364549  -0.1250000  -0.1250000
 2:  -0.1250000  -0.1246754  -0.1250000  -0.1152000
 4:  -0.1250000  -0.1250200  -0.1250000  -0.1154564
 6:  -0.1250000  -0.1249984  -0.1250000  -0.1154422
2p energy, L^2+hL = -3.401423 eV
diagonalized, C=(l+1/2)^2: -0.1154431 hartree
levels (hartree): n_r, l, WKB, diagonalized
 0 0 -0.500000000 -0.500000000
 1 0 -0.125000000 -0.125000000
 2 0 -0.055555556 -0.055555556
 0 1 -0.125000000 -0.125000000
 1 1 -0.055555556 -0.055555556
 2 1 -0.031250000 -0.031250000
 0 2 -0.055555556 -0.055555556
 1 2 -0.031250000 -0.031250000
 2 2 -0.020000000 -0.020000000
wave rms two-quadrature difference (dimensionless), n = 2l:
 l, with -phi/2, without -phi/2
 32 0.007945 1.200899
 64 0.003933 1.203121
 128 0.001966 1.203918
all assertions hold
```
